Counting independent property constants: the character formula, with alpha-quartz as the example

1. The question and the conventions

Alpha-quartz belongs to crystal class 32. How many numbers does symmetry leave free in its pyroelectric, dielectric, piezoelectric and elastic tensors?

Let G be the point group, with |G| operations g, each given by an orthogonal 3×3 matrix R(g). Take the linear space W of all tensors with a given rank and a given index symmetry. An operation acts on a polar tensor by one factor R per index:

t′_ij… = R_ia R_jb … t_ab…, written t′ = D(g)t.

Repeated indices are summed, and D(gh) = D(g)D(h). The tensors used here are

p_i = ∂P_i/∂T (pyroelectric),
ε_ij = ε_ji (dielectric),
d_ijk = d_ikj = ∂P_i/∂σ_jk (piezoelectric),
c_ijkl, symmetric in ij, in kl and under exchange of the two pairs (elastic).

Neumann's principle states that a property tensor is unchanged by every operation of the point group: D(g)t = t for all g in G. The solutions form a subspace of W. Its dimension n is the number of independent components.

The result to be derived, with χ(g) = tr D(g), is

n = (1/|G|) Σ_g χ(g).

For a vector, χ_V = 2cos φ + 1 for a rotation by φ, and χ_V = 2cos φ − 1 for a rotation by φ followed by reflection in the plane perpendicular to the axis. For the piezoelectric tensor,

χ_d(g) = χ_V(g) [χ_V(g)² + χ_V(g²)]/2.

2. First derivation: average, then take a trace

Pause and predict: you have an arbitrary tensor x in W. How can you make an invariant tensor from it?

Average it over the group. Define

P = (1/|G|) Σ_g D(g).

Step 1. For any h in G, D(h)P = (1/|G|) Σ_g D(hg) = P, because hg runs once through G when g does. Hence Px is invariant for every x.

Step 2. If t is already invariant, every term of the average returns t, so Pt = t. Together with step 1, the image of P is the space of invariant tensors, and P² = P.

Pause and predict: what is the trace of an operator with P² = P?

Step 3. Every x equals Px + (x − Px). The first part lies in the image of P and the second in its kernel. The two subspaces share only zero, since Px = x and Px = 0 give x = 0. In a basis made from both, P is diagonal, with n ones and otherwise zeros. Therefore

n = tr P = (1/|G|) Σ_g tr D(g) = (1/|G|) Σ_g χ(g).

Step 4, the vector character. Put the third axis along the rotation axis. Then R has the rows

(cos φ, −sin φ, 0), (sin φ, cos φ, 0), (0, 0, s),

with s = 1 for a rotation and s = −1 when the reflection follows. The trace is 2cos φ + s.

Step 5, the symmetric index pair. The operator with components S_jk,lm = (δ_jl δ_km + δ_jm δ_kl)/2 keeps symmetric tensors and removes antisymmetric ones. The trace over symmetric tensors is therefore

χ_s = S_jk,lm R_lj R_mk = (R_jj R_kk + R_kj R_jk)/2 = [χ_V(g)² + χ_V(g²)]/2.

The first index of d_ijk transforms separately, and the trace of a tensor product is the product of the traces. Hence χ_d = χ_V χ_s, as stated.

3. Second derivation: split into irreducible parts, then count

This route starts again from D(g)t = t and does not use P.

Step 1. Allow complex components. The invariance conditions are linear with real coefficients, so the dimension of their solution space stays n. Since R(g) is real and orthogonal, D(g) preserves the inner product Σ a*_ij… b_ij…. If a subspace is carried into itself by G, so is its orthogonal complement. Repeated splitting divides W into irreducible subspaces.

Pause and predict: which irreducible subspaces can contain a nonzero invariant tensor?

Step 2. A nonzero invariant tensor spans a line that G carries into itself. Inside an irreducible subspace, that line must be the whole subspace, and G acts on it as the number 1. This is the trivial representation. The components of an invariant tensor in the separate subspaces are each invariant, so n equals m₁, the number of times the trivial representation occurs.

Step 3. Let the inequivalent irreducible representations have characters χ_a and occur m_a times. Then χ(g) = Σ_a m_a χ_a(g). The orthogonality theorem for irreducible characters of a finite group over the complex numbers reads

(1/|G|) Σ_g χ_a(g)* χ_b(g) = δ_ab.

Choose a as the trivial representation, whose character is 1 for every g. The result is

n = m₁ = (1/|G|) Σ_g χ(g).

Step 4. Now obtain the characters from eigenvalues. R(g) has the eigenvalues λ = exp(iφ), exp(−iφ) and s, whose sum is 2cos φ + s. With orthonormal eigenvectors u_a, the symmetric products u_a⊗u_b + u_b⊗u_a with a ≤ b form a basis of the symmetric tensors, with eigenvalues λ_a λ_b.

Pause and predict: how does the sum over a ≤ b follow from full sums?

The full square (Σλ_a)² counts each mixed product twice and each λ_a² once. Adding Σλ_a² and halving gives

χ_s = [(Σλ_a)² + Σλ_a²]/2 = [χ_V(g)² + χ_V(g²)]/2.

Multiplying by the eigenvalue sum of the first index gives χ_d again.

4. Alpha-quartz, class 32

The group holds the identity, two threefold rotations (φ = ±2π/3) and three twofold rotations (φ = π). For the elastic tensor, apply the symmetric-pair rule once more, now to the space of symmetric tensors:

χ_c(g) = [χ_s(g)² + χ_s(g²)]/2.

Characters in the order identity, threefold, twofold:

χ_V: 3, 0, −1
χ_s: 6, 0, 2
χ_d: 18, 0, −2
χ_c: 21, 0, 5

Pause and predict: weight the columns by 1, 2 and 3, add, and divide by 6.

pyroelectric: n = 0
dielectric: n = 2
piezoelectric: n = 2
elastic: n = 6

The second route shows where the piezoelectric constants sit. The irreducible characters of this group, in the same order, are Γ₁ = (1, 1, 1), Γ₂ = (1, 1, −1) and Γ₃ = (2, −1, 0). The vector is Γ₂ + Γ₃, with no trivial part. The piezoelectric space is 2Γ₁ + 4Γ₂ + 6Γ₃, and its two trivial parts are the two constants.

The zero has a thermodynamic consequence. At fixed stress, the Maxwell relation (∂S/∂E_i)_T = (∂P_i/∂T)_E, with S the entropy per unit reference volume, makes the linear electrocaloric coefficient at zero field vanish too.

5. A direct check: name the constants

Put x₃ along the threefold axis and x₁ along a twofold axis. With strain η, define

v = η₁₃ + iη₂₃ and w = η₁₁ − η₂₂ + 2iη₁₂.

A rotation by φ about x₃ multiplies v by exp(iφ) and w by exp(2iφ), and leaves η₁₁ + η₂₂ and η₃₃ unchanged. The twofold rotation about x₁ sends v to −v* and w to w*.

Pause and predict: which quadratic terms can the elastic energy density contain?

The threefold rotation admits phases that are multiples of 3φ. This leaves three products of the two unchanged strains, then |v|², |w|², and the real and imaginary parts of vw. The twofold rotation sends vw to −(vw)*, which removes the real part. Six terms remain, in agreement with the formula.

In the in-plane terms, |w|² ties the shear η₁₂ to the difference η₁₁ − η₂₂. Write them as A(η₁₁ + η₂₂)² + B|w|² and compare with Voigt constants (engineering shear η₆ = 2η₁₂): C11 = 2(A + B), C12 = 2(A − B), C66 = 2B. Hence

C66 = (C11 − C12)/2.

The compiled values C11 = 86.79 GPa and C12 = 6.986 GPa (298 K, Xie 2023) give C66 = 39.9 GPa without a further measurement.

For the piezoelectric tensor, apply the same test to the invariant d_ijk E_i σ_jk, where E is the electric field. Two terms survive:

d11 [E₁(σ₁₁ − σ₂₂) − 2E₂σ₁₂] + d14 [E₁σ₂₃ − E₂σ₁₃].

Here d11 = d₁₁₁ and d14 = 2d₁₂₃ are the Voigt constants.

6. All crystal classes

If G contains the inversion, operations pair up as g and inversion times g. For a tensor of odd rank the two characters are opposite, so n = 0 for both p and d.

The classes without inversion need the following characters. C2, C3, C4 and C6 are rotations by π, 2π/3, π/2 and π/3. A mirror is m, and S4 and S3 are rotations by π/2 and 2π/3 followed by the perpendicular reflection.

identity: χ_V = 3, χ_d = 18
C2: −1, −2
C3: 0, 0
C4: 1, 0
C6: 2, 4
m: 1, 2
S4: −1, 0
S3: −2, −4

Pause and predict: class 432 has the identity, 9 C2, 8 C3 and 6 C4. What is its piezoelectric count?

The twofold rotations contribute 9 × (−2), which cancels the identity's 18, and the rest contribute zero. So n = 0, although 432 has no inversion.

The full list gives (pyroelectric n, piezoelectric n), with a minus sign standing for the overbar in class symbols:

1: (3, 18)
2: (1, 8)
222: (0, 3)
3: (1, 6)
32: (0, 2)
4: (1, 4)
422: (0, 1)
6: (1, 4)
622: (0, 1)
23: (0, 1)
432: (0, 0)
m: (2, 10)
mm2: (1, 5)
−4: (0, 4)
4mm: (1, 3)
−42m: (0, 2)
3m: (1, 4)
−6: (0, 2)
6mm: (1, 3)
−6m2: (0, 1)
−43m: (0, 1)

Of these 21 classes, 10 have a nonzero first entry and are the polar classes. A nonzero second entry occurs in 20, the piezoelectric classes. Class 432 makes the difference between 21 and 20.

7. What each route assumes

Both routes assume Neumann's principle, a finite point group, and polar tensors describing static properties at zero applied field and stress. Time reversal is not among the operations.

The averaging route needs a linear action of the group and closure under multiplication. It uses no inner product, no complex numbers and no irreducible representations to reach n = tr P.

The irreducible route needs an inner product preserved by the group, complex components and the orthogonality theorem for characters. In return, it also identifies the symmetry types of the components that must vanish.